# Scattering or transfer matrices for tunnelling through layered barriers: verification in Python

```python
"""Transmission through a layered effective-mass barrier by scattering matrices.

Result under test: joining interface matrices through factors p = exp(i k d),
|p| <= 1, gives T = (g_R/g_L)|t|^2 with R + T = 1, stays accurate for thick
barriers away from narrow resonances, and for one layer equals the
rectangular-barrier formula
T = 4 gL gR / [(gL+gR)^2 cosh^2(kappa d) + (gamma - gL gR/gamma)^2 sinh^2(kappa d)].

Symbols: E energy (eV), V band edge (eV), m mass / free-electron mass,
d thickness (nm), C = hbar^2/(2 m_e) (eV nm^2), k = sqrt(m (E-V)/C) (1/nm),
g = k/m; in a barrier k = i kappa and g = i gamma.
A stack is a list of (V, m, d), first and last entries being the leads (d = 0).
"""
import cmath
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
mp.mp.dps = 40


def media(E, stack):
    k = [cmath.sqrt(complex(m * (E - V) / C)) for V, m, d in stack]
    g = [kj / layer[1] for kj, layer in zip(k, stack)]
    return k, g, [layer[2] for layer in stack]


def interface(ga, gb):
    """Return r, t (incidence from left), t', r' (incidence from right)."""
    s = ga + gb
    return (ga - gb) / s, 2 * ga / s, 2 * gb / s, (gb - ga) / s


def assemble(k, g, d):
    """Scattering matrix of a stack, ln|t| and the joining denominators."""
    r, t, tp, rp = interface(g[0], g[1])
    log_t, denominators = math.log(abs(t)), []
    for j in range(1, len(g) - 1):
        p = cmath.exp(1j * k[j] * d[j])
        rb, tb, tbp, rbp = interface(g[j], g[j + 1])
        D = 1 - rp * p * p * rb
        log_t += math.log(abs(tb)) - k[j].imag * d[j] - math.log(abs(D))
        r, t, tp, rp = (r + tp * p * p * rb * t / D, tb * p * t / D,
                        tp * p * tbp / D, rbp + tb * p * p * rp * tbp / D)
        denominators.append(D)
    return (r, t, tp, rp), log_t, denominators


def transmission(E, stack):
    """Return T, R and ln T."""
    k, g, d = media(E, stack)
    (r, t, tp, rp), log_t, _ = assemble(k, g, d)
    ratio = g[-1].real / g[0].real
    return ratio * abs(t)**2, abs(r)**2, 2 * log_t + math.log(ratio)


def barrier_flux(E, stack, j):
    """Flux inside evanescent layer j, divided by the incident flux."""
    k, g, d = media(E, stack)
    left = assemble(k[:j + 1], g[:j + 1], d[:j + 1])[0]
    right = assemble(k[j:], g[j:], d[j:])[0]
    p2 = math.exp(-2 * k[j].imag * d[j])
    a = left[1] / (1 - left[3] * p2 * right[0])
    return 2 * g[j].imag * abs(a)**2 * p2 * right[0].imag / g[0].real


def ode_transmission(E, stack):
    """Integrate (psi, psi'/m) from the right lead to the left lead."""
    _, g, _ = media(E, stack)
    y = np.array([1.0 + 0j, 1j * g[-1]])
    for V, m, d in reversed(stack[1:-1]):
        def slope(z, s, V=V, m=m):
            return np.array([m * s[1], (V - E) / C * s[0]])
        y = solve_ivp(slope, (d, 0.0), y, method="DOP853",
                      rtol=1e-11, atol=1e-13).y[:, -1]
    a = (y[0] + y[1] / (1j * g[0])) / 2
    b = (y[0] - y[1] / (1j * g[0])) / 2
    return g[-1].real / (g[0].real * abs(a)**2), abs(b / a)**2


def precise_log_T(E, stack):
    """ln T from 40-digit propagation of (psi, psi'/m), right to left."""
    def kappa_of(V, m):
        return mp.sqrt(mp.mpf(m) * (mp.mpf(V) - mp.mpf(E)) / mp.mpf(C))
    gl = abs(kappa_of(*stack[0][:2])) / mp.mpf(stack[0][1])
    gr = abs(kappa_of(*stack[-1][:2])) / mp.mpf(stack[-1][1])
    u, w = mp.mpc(1), mp.mpc(0, gr)
    for V, m, d in reversed(stack[1:-1]):
        kap = kappa_of(V, m)
        gam = kap / mp.mpf(m)
        ch, sh = mp.cosh(kap * mp.mpf(d)), mp.sinh(kap * mp.mpf(d))
        u, w = u * ch - w * sh / gam, w * ch - gam * sh * u
    a = (u + w / mp.mpc(0, gl)) / 2
    return float(mp.log(gr / (gl * abs(a)**2)))


def transfer_matrix(E, stack):
    """Forward matrix P: (right-lead amplitudes) = P (left-lead amplitudes)."""
    k, g, d = media(E, stack)
    P = np.eye(2, dtype=complex)
    for j in range(len(g) - 1):
        if j > 0:
            p = cmath.exp(1j * k[j] * d[j])
            P = np.diag([p, 1 / p]) @ P
        q = g[j] / g[j + 1]
        P = np.array([[1 + q, 1 - q], [1 - q, 1 + q]]) / 2 @ P
    return P, g[0].real, g[-1].real


def rectangular_formula(E, stack):
    k, g, d = media(E, stack)
    gl, gr = g[0].real, g[2].real
    kap, gam = -1j * k[1], -1j * g[1]
    x = kap * d[1]
    return (4 * gl * gr / ((gl + gr)**2 * cmath.cosh(x)**2
            + (gam - gl * gr / gam)**2 * cmath.sinh(x)**2)).real


def scaled(stack, s):
    return [(V, m, d * s) for V, m, d in stack]


# ---------------- worked example ----------------
E = 0.5
left_lead, right_lead = (0.0, 0.3, 0.0), (-1.0, 1.0, 0.0)
stack = [left_lead, (3.0, 0.5, 1.0), (1.5, 0.2, 3.0), right_lead]
k, g, d = media(E, stack)
(r, t, tp, rp), log_t, dens = assemble(k, g, d)
T, R, lnT = transmission(E, stack)
T_ode, R_ode = ode_transmission(E, stack)
assert abs(T / T_ode - 1) < 1e-7
assert abs(R + T - 1) < 1e-12

print(f"hbar^2/(2 m_e) = {C:.7f} eV nm^2;  E = {E} eV")
for j, (V, m, thick) in enumerate(stack):
    print(f"medium {j}: V = {V} eV, m = {m} m_e, d = {thick} nm, "
          f"k = {k[j]:.5f} 1/nm, g = {g[j]:.5f} 1/nm")
for j in range(3):
    ri, ti = interface(g[j], g[j + 1])[:2]
    print(f"interface {j}|{j+1}: r = {ri:.6f}, t = {ti:.6f}")
for j in (1, 2):
    print(f"layer {j}: p = {math.exp(-k[j].imag*d[j]):.6e}, "
          f"|D-1| = {abs(dens[j-1]-1):.3e}")
print(f"two-layer barrier: |t| = {abs(t):.6e}, T = {T:.6e}")
print(f"T by integrating the differential equation = {T_ode:.6e}")
print(f"two-layer barrier: R+T-1 = {R+T-1:.1e}")

# Flux inside each barrier layer, also when the barrier is ten times thicker
for s in (1, 10):
    thick_stack = scaled(stack, s)
    T_s = transmission(E, thick_stack)[0]
    for j in (1, 2):
        J = barrier_flux(E, thick_stack, j)
        assert abs(J / T_s - 1) < 1e-10
        print(f"thickness x{s}, flux in layer {j} / incident = {J:.6e}"
              f" (T = {T_s:.6e})")

# ---------------- thick-barrier stability ----------------
for s in (1, 10, 25, 60):
    T_s, R_s, ln_s = transmission(E, scaled(stack, s))
    ln_ref = precise_log_T(E, scaled(stack, s))
    assert abs(ln_s - ln_ref) < 1e-10
    assert abs(R_s + T_s - 1) < 1e-12
    if s < 60:
        assert abs(math.log(T_s) - ln_ref) < 1e-10
    print(f"x{s}: log10 T = {ln_s/math.log(10):.6f}, 40-digit reference "
          f"{ln_ref/math.log(10):.6f}, T in double precision = {T_s:.3e}")

for s in (1, 2, 3):
    P, gl, gr = transfer_matrix(E, scaled(stack, s))
    T_sub = gr / gl * abs(P[0, 0] - P[0, 1] * P[1, 0] / P[1, 1])**2
    T_det = gr / gl * abs(gl / gr / P[1, 1])**2
    T_ref = math.exp(precise_log_T(E, scaled(stack, s)))
    assert abs(T_det / T_ref - 1) < 1e-9
    if s == 3:
        assert abs(T_sub / T_ref - 1) > 0.5
    print(f"x{s} transfer matrix: T by subtraction = {T_sub:.4e}, "
          f"by determinant = {T_det:.4e}, reference = {T_ref:.4e}")
with np.errstate(all="ignore"):
    P60 = transfer_matrix(E, scaled(stack, 60))[0]
assert not np.isfinite(P60[1, 1])
print(f"x60 transfer matrix element P22 finite: {bool(np.isfinite(P60[1, 1]))}")

# ---------------- rectangular barrier ----------------
for thick in (0.2, 0.5, 1.0, 2.0):
    rect = [left_lead, (3.0, 0.5, thick), right_lead]
    kr, gg, _ = media(E, rect)
    gl, gr, gam = gg[0].real, gg[2].real, gg[1].imag
    decay = math.exp(-2 * kr[1].imag * thick)
    T_thick = 16 * gl * gr * gam**2 * decay / ((gl**2 + gam**2) * (gr**2 + gam**2))
    T_alg, T_for = transmission(E, rect)[0], rectangular_formula(E, rect)
    assert abs(T_alg / T_for - 1) < 1e-11
    assert abs(T_for / ode_transmission(E, rect)[0] - 1) < 1e-7
    if thick >= 1.0:
        assert abs(T_thick / T_for - 1) < 2.1 * decay + 1e-12
    print(f"rectangular d = {thick} nm: T algorithm = {T_alg:.8e}, "
          f"formula = {T_for:.8e}, thick limit = {T_thick:.8e}")

rect = [left_lead, (3.0, 0.5, 1.0), right_lead]
for E_above in (3.2, 4.0, 6.0):
    assert abs(transmission(E_above, rect)[0]
               / rectangular_formula(E_above, rect) - 1) < 1e-10
T_above = transmission(4.0, rect)[0]
print(f"rectangular d = 1.0 nm, E = 4.0 eV: T = {T_above:.6f}")

# Energy at the barrier top: finite limit, reached with a small energy shift
shift = 1e-8
_, gt, _ = media(3.0, rect)
gl, gr = gt[0].real, gt[2].real
T_top = 4 * gl * gr / ((gl + gr)**2 + (gl * gr * 0.5 * 1.0)**2)
T_shift = transmission(3.0 + shift, rect)[0]
assert abs(T_shift / T_top - 1) < 1e-6
assert abs(ode_transmission(3.0, rect)[0] / T_top - 1) < 1e-7
print(f"E = V = 3.0 eV, d = 1.0 nm: limit T = {T_top:.8f}, "
      f"algorithm at shift {shift:.0e} eV = {T_shift:.8f}")

# Matching psi' instead of psi'/m breaks R + T = 1 here, where the lead masses
# differ and T is not tiny; with equal lead masses the sum stays 1 though T is wrong
thin = [left_lead, (3.0, 0.5, 0.2), right_lead]
kt, gt, dt = media(E, thin)
wrong = assemble(kt, kt, dt)[0]
wrong_sum = abs(wrong[0])**2 + gt[-1].real / gt[0].real * abs(wrong[1])**2
T_thin, R_thin, _ = transmission(E, thin)
assert abs(wrong_sum - 1) > 0.05
assert abs(R_thin + T_thin - 1) < 1e-12
print(f"d = 0.2 nm: R = {R_thin:.6f}, T = {T_thin:.6f}, sum = {R_thin+T_thin:.6f}")
print(f"d = 0.2 nm, psi' matched without mass: R+T = {wrong_sum:.6f}")

# ---------------- random stacks with wells and barriers ----------------
rng = np.random.default_rng(7)
n_stacks, worst_flux, worst_rec, worst_ode = 200, 0.0, 0.0, 0.0
for n in range(n_stacks):
    inner = [(float(rng.uniform(-1, 4)), float(rng.uniform(0.1, 1)),
              float(rng.uniform(0.2, 0.8))) for _ in range(6)]
    trial = [left_lead] + inner + [right_lead]
    kk, gg, dd = media(1.0, trial)
    (r, t, tp, rp), _, _ = assemble(kk, gg, dd)
    gl, gr = gg[0].real, gg[-1].real
    worst_flux = max(worst_flux, abs(abs(r)**2 + gr / gl * abs(t)**2 - 1),
                     abs(abs(rp)**2 + gl / gr * abs(tp)**2 - 1))
    worst_rec = max(worst_rec, abs(t * gr / (tp * gl) - 1))
    if n < 10:
        T_o, R_o = ode_transmission(1.0, trial)
        worst_ode = max(worst_ode, abs(gr / gl * abs(t)**2 / T_o - 1),
                        abs(abs(r)**2 - R_o))
assert worst_flux < 1e-10
assert worst_rec < 1e-10
assert worst_ode < 1e-6
print(f"{n_stacks} random six-layer stacks: largest |R+T-1| = {worst_flux:.1e}")
print(f"random stacks: largest relative reciprocity error = {worst_rec:.1e}")
print(f"10 random stacks: largest deviation from integration = {worst_ode:.1e}")
print("checks complete")
```

Output:

```
hbar^2/(2 m_e) = 0.0380998 eV nm^2;  E = 0.5 eV
medium 0: V = 0.0 eV, m = 0.3 m_e, d = 0.0 nm, k = 1.98419+0.00000j 1/nm, g = 6.61398+0.00000j 1/nm
medium 1: V = 3.0 eV, m = 0.5 m_e, d = 1.0 nm, k = 0.00000+5.72788j 1/nm, g = 0.00000+11.45575j 1/nm
medium 2: V = 1.5 eV, m = 0.2 m_e, d = 3.0 nm, k = 0.00000+2.29115j 1/nm, g = 0.00000+11.45575j 1/nm
medium 3: V = -1.0 eV, m = 1.0 m_e, d = 0.0 nm, k = 6.27457+0.00000j 1/nm, g = 6.27457+0.00000j 1/nm
interface 0|1: r = -0.500000-0.866025j, t = 0.500000-0.866025j
interface 1|2: r = 0.000000+0.000000j, t = 1.000000+0.000000j
interface 2|3: r = 0.538462+0.842650j, t = 1.538462+0.842650j
layer 1: p = 3.253984e-03, |D-1| = 0.000e+00
layer 2: p = 1.034900e-03, |D-1| = 1.134e-11
two-layer barrier: |t| = 5.907073e-06, T = 3.310289e-11
T by integrating the differential equation = 3.310289e-11
two-layer barrier: R+T-1 = 0.0e+00
thickness x1, flux in layer 1 / incident = 3.310289e-11 (T = 3.310289e-11)
thickness x1, flux in layer 2 / incident = 3.310289e-11 (T = 3.310289e-11)
thickness x10, flux in layer 1 / incident = 1.026876e-109 (T = 1.026876e-109)
thickness x10, flux in layer 2 / incident = 1.026876e-109 (T = 1.026876e-109)
x1: log10 T = -10.480134, 40-digit reference -10.480134, T in double precision = 3.310e-11
x10: log10 T = -108.988482, 40-digit reference -108.988482, T in double precision = 1.027e-109
x25: log10 T = -273.169062, 40-digit reference -273.169062, T in double precision = 6.775e-274
x60: log10 T = -656.257081, 40-digit reference -656.257081, T in double precision = 0.000e+00
x1 transfer matrix: T by subtraction = 3.3103e-11, by determinant = 3.3103e-11, reference = 3.3103e-11
x2 transfer matrix: T by subtraction = 0.0000e+00, by determinant = 3.7540e-22, reference = 3.7540e-22
x3 transfer matrix: T by subtraction = 3.7947e+00, by determinant = 4.2572e-33, reference = 4.2572e-33
x60 transfer matrix element P22 finite: False
rectangular d = 0.2 nm: T algorithm = 2.67591785e-01, formula = 2.67591785e-01, thick limit = 2.95259634e-01
rectangular d = 0.5 nm: T algorithm = 9.46998072e-03, formula = 9.46998072e-03, thick limit = 9.49846334e-03
rectangular d = 1.0 nm: T algorithm = 3.09075495e-05, formula = 3.09075495e-05, thick limit = 3.09078509e-05
rectangular d = 2.0 nm: T algorithm = 3.27265122e-10, formula = 3.27265122e-10, thick limit = 3.27265122e-10
rectangular d = 1.0 nm, E = 4.0 eV: T = 0.852677
E = V = 3.0 eV, d = 1.0 nm: limit T = 0.08750151, algorithm at shift 1e-08 eV = 0.08750152
d = 0.2 nm: R = 0.732408, T = 0.267592, sum = 1.000000
d = 0.2 nm, psi' matched without mass: R+T = 0.848194
200 random six-layer stacks: largest |R+T-1| = 6.8e-15
random stacks: largest relative reciprocity error = 1.1e-15
10 random stacks: largest deviation from integration = 6.4e-11
checks complete
```
